# The Lorenz number of a ballistic contact at the barrier top: a numerical check

```python
"""
Result under test: for a planar ballistic contact with a parabolic band and a
sharp barrier top E_b, the open-circuit electronic Lorenz number is
    K/(G T) = ell * (k_B/e)^2,   ell = 6 F2/F0 - 4 (F1/F0)^2,
F_j(eta) = -Li_{j+1}(-exp(eta)),   eta = (mu - E_b)/(k_B T).
At eta = 0 this is 9 zeta(3)/(2 ln 2) - pi^4/(36 ln^2 2), about 2.17.
K: thermal conductance at zero current, G: electrical conductance,
x = (E - mu)/(k_B T), f: Fermi function. Reduced energies are in k_B T.
Film example: rough typical values for indium-rich InGaAs between metals.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.optimize import brentq
from scipy.special import expit

NODES, WEIGHTS = np.polynomial.legendre.leggauss(400)
SOMMERFELD = np.pi**2 / 3


def thermal_kernel(x):
    """Minus the derivative of the Fermi function."""
    return expit(x) * expit(-x)


def moments(transport, low, high):
    """Integrals of x^n * transport(x) * (-f') for n = 0, 1, 2."""
    x = 0.5 * (high - low) * NODES + 0.5 * (high + low)
    w = 0.5 * (high - low) * WEIGHTS * transport(x) * thermal_kernel(x)
    return np.array([np.sum(w), np.sum(w * x), np.sum(w * x * x)])


def lorenz(i):
    return i[2] / i[0] - (i[1] / i[0])**2


def fermi_integral(j, eta):
    return float(mp.re(-mp.polylog(j + 1, -mp.exp(eta))))


def lorenz_formula(eta):
    f0, f1, f2 = (fermi_integral(j, eta) for j in (0, 1, 2))
    return 6 * f2 / f0 - 4 * (f1 / f0)**2


# --- closed form against direct quadrature, and its limits
for eta in (-4.0, -1.0, 0.0, 2.0, 6.0):
    direct = moments(lambda x: x + eta, -eta, -eta + 60)
    assert abs(lorenz(direct) - lorenz_formula(eta)) < 1e-8
ideal = moments(lambda x: x, 0, 60)
ell0 = float(9 * mp.zeta(3) / (2 * mp.log(2))
             - mp.pi**4 / (36 * mp.log(2)**2))
assert abs(lorenz(ideal) - ell0) < 1e-9
high_barrier = lorenz(moments(lambda x: x - 6, 6, 66))
assert abs(high_barrier - 2 - np.exp(-6) / 4) < 2e-5
submerged = lorenz(moments(lambda x: x + 20, -20, 50))
assert abs(submerged - SOMMERFELD + np.pi**4 / (9 * 400)) < 1e-5
curve = [lorenz_formula(e) for e in np.linspace(-8, 12, 81)]
assert np.all(np.diff(curve) > 0)

# --- contrasting transport functions
constant = lorenz(moments(lambda x: np.ones_like(x), -45, 45))
assert abs(constant - SOMMERFELD) < 1e-9
one_channel = lorenz(moments(lambda x: np.ones_like(x), 0, 60))
assert abs(one_channel - (SOMMERFELD - 4 * np.log(2)**2)) < 1e-9
symmetric = lorenz(moments(np.abs, -60, 0) + moments(np.abs, 0, 60))
assert abs(symmetric - ideal[2] / ideal[0]) < 1e-9


# --- full reservoir currents, with no linearization
def reservoir_flux(mu, temperature):
    """Particle and energy flux over the top; energies from the top."""
    e = 40 * (NODES + 1)
    w = 40 * WEIGHTS * e * expit((mu - e) / temperature)
    return np.array([np.sum(w), np.sum(w * e)])


def net_flux(eta, v, t):
    return (reservoir_flux(eta + v / 2, 1 + t / 2)
            - reservoir_flux(eta - v / 2, 1 - t / 2))


def measured_lorenz(eta, t):
    """Solve for zero current, then return heat/(G t) and voltage/t."""
    v = brentq(lambda y: net_flux(eta, y, t)[0], -2, 2, xtol=1e-13)
    g = net_flux(eta, 1e-3, 0)[0] / 1e-3
    return net_flux(eta, v, t)[1] / (t * g), -v / t


for eta in (-2.0, 0.0, 2.0):
    assert abs(measured_lorenz(eta, 0.01)[0] - lorenz_formula(eta)) < 1e-3
seebeck = ideal[1] / ideal[0]
assert abs(measured_lorenz(0.0, 0.01)[1] - seebeck) < 1e-3
short_circuit = (net_flux(0, 0, 0.01)[1] / 0.01
                 / (net_flux(0, 1e-3, 0)[0] / 1e-3))
assert abs(short_circuit - ideal[2] / ideal[0]) < 1e-3


# --- momentum-space sum with an arbitrary inverse-mass tensor
def momentum_sum(inverse_mass):
    """Moments of the one-way flux response; hbar = m = k_B T = 1, eta = 0."""
    n, edge = 160, 10.0
    h = 2 * edge / n
    k = -edge + h * (np.arange(n) + 0.5)
    kx, ky, kz = k[:, None, None], k[None, :, None], k[None, None, :]
    a = inverse_mass
    vx = a[0, 0] * kx + a[0, 1] * ky + a[0, 2] * kz
    energy = 0.5 * (kx * vx
                    + ky * (a[1, 0] * kx + a[1, 1] * ky + a[1, 2] * kz)
                    + kz * (a[2, 0] * kx + a[2, 1] * ky + a[2, 2] * kz))
    w = np.maximum(vx, 0) * thermal_kernel(energy) * h**3 / (4 * np.pi**3)
    return np.array([np.sum(w), np.sum(w * energy), np.sum(w * energy**2)])


tilted = np.array([[1.2, 0.3, 0.1], [0.3, 1.0, -0.2], [0.1, -0.2, 1.5]])
k_space = []
for tensor in (np.eye(3), tilted):
    total = momentum_sum(tensor)
    mode_mass = np.sqrt(tensor[0, 0] / np.linalg.det(tensor))
    # the grid resolves the kink at zero velocity only to order h^2
    assert abs(total[0] / (mode_mass * np.log(2) / (2 * np.pi**2)) - 1) < 3e-3
    assert abs(lorenz(total) - ell0) < 0.01
    k_space.append(lorenz(total))

# --- film example: inputs in engineering units, then SI
T = 300.0
mass_ratio, gap_eV, eps_r = 0.03, 0.5, 14.5
thickness_nm, mobility_cm2, kappa_lattice = 30.0, 1.0e4, 5.0
metal_depth_eV, hole_mass_ratio = 7.0, 0.4
e, kB, hbar, m0 = const.e, const.k, const.hbar, const.m_e
kT, mass, d = kB * T, mass_ratio * m0, thickness_nm * 1e-9
kT_eV = kT / e
mode_density = mass * kT / (2 * np.pi * hbar**2)
G = 2 * e**2 / const.h * mode_density * np.log(2)
K_el = ell0 * (kB / e)**2 * G * T
K_wf = SOMMERFELD * (kB / e)**2 * G * T


# --- quantum reflection and tunnelling in the metal/film/metal structure
def wave_numbers(energy_eV):
    k = np.sqrt(2 * m0 * e * (metal_depth_eV + energy_eV)) / hbar
    q = np.sqrt(2 * mass * e * (energy_eV + 0j)) / hbar
    return k, q


def film_transmission(energy_eV, width):
    k, q = wave_numbers(energy_eV)
    r = (q / mass) / (k / m0)
    return 1 / (1 + 0.25 * ((r - 1 / r)**2 * np.sin(q * width)**2).real)


def matched_transmission(energy_eV, width):
    """Solve continuity of the wave and of its slope divided by mass."""
    k, q = wave_numbers(energy_eV)
    s, p = (q / mass) / (k / m0), np.exp(1j * q * width)
    matrix = np.array([[-1, 1, 1, 0], [1, s, -s, 0],
                       [0, p, 1 / p, -1], [0, s * p, -s / p, -1]])
    return abs(np.linalg.solve(matrix, np.array([1, 1, 0, 0]))[3])**2


for energy in (-0.01, 0.02, 0.1):
    t_match = matched_transmission(energy, d)
    assert abs(film_transmission(energy, d) / t_match - 1) < 1e-8

x_grid = np.linspace(-9, 45, 54000)


def grid_moments(transmission):
    """Moments when transmission depends on the normal energy only."""
    count = cumulative_trapezoid(transmission, x_grid, initial=0)
    w = count * thermal_kernel(x_grid)
    return np.array([trapezoid(w * x_grid**n, x_grid) for n in range(3)])


step_check = grid_moments((x_grid > 0).astype(float))
assert abs(lorenz(step_check) - ell0) < 2e-3
quantum = {}
for width_nm in (20.0, 30.0, 40.0):
    trans = film_transmission(x_grid * kT_eV, width_nm * 1e-9)
    quantum[width_nm] = grid_moments(trans)
trans = film_transmission(x_grid * kT_eV, d)
supply = trans * expit(-x_grid)
tunnel_share = (trapezoid(np.where(x_grid < 0, supply, 0), x_grid)
                / trapezoid(supply, x_grid))

# --- other neglected effects, one at a time
alpha = kT_eV / gap_eV
ell_nonparabolic = lorenz(moments(lambda x: x * (1 + alpha * x), 0, 60))
density = 2 * mode_density**1.5 * fermi_integral(0.5, 0.0)
eps = eps_r * const.epsilon_0
rise_eV = e * density * d**2 / (8 * eps)
image_eV = e * np.log(2) / (4 * np.pi * eps * d)
ell_charge = lorenz_formula(-rise_eV / kT_eV)
injection_speed = np.sqrt(2 * kT / (np.pi * mass))
free_path = 2 * mobility_cm2 * 1e-4 * kT_eV / injection_speed
ell_scatter = lorenz(moments(
    lambda x: x * free_path * x / (free_path * x + d), 0, 60))
gap = gap_eV / kT_eV
holes = moments(lambda x: hole_mass_ratio / mass_ratio * (-gap - x),
                -gap - 60, -gap)
ell_holes = lorenz(ideal + holes)
ell_30K = measured_lorenz(0.0, 30.0 / T)[0]
K_lattice = kappa_lattice / d

print("REDUCED RESULTS, Lorenz numbers in (k_B/e)^2")
print(f"barrier top at Fermi level: {ell0:.4f}")
print(f"Sommerfeld value: {SOMMERFELD:.4f}")
print(f"moments I0, I1, I2: {ideal[0]:.4f} {ideal[1]:.4f} {ideal[2]:.4f}")
print(f"I1/I0 (thermovoltage, k_B/e): {seebeck:.4f}")
print(f"zero-voltage ratio I2/I0: {ideal[2] / ideal[0]:.4f}")
print(f"reservoir currents, 3 K difference: "
      f"{measured_lorenz(0.0, 0.01)[0]:.4f}")
print(f"k-space, isotropic and tilted: {k_space[0]:.3f} {k_space[1]:.3f}")
print(f"constant transport function: {constant:.4f}")
print(f"one channel opening at mu: {one_channel:.4f}")
print(f"symmetric |x| transport function: {symmetric:.4f}")
for eta in (-4, -2, 0, 2, 4, 8):
    print(f"eta = {eta:2d}: {lorenz_formula(eta):.4f}")
for offset in (-0.02, 0.02):
    for temp in (300.0, 30.0):
        value = lorenz_formula(offset * e / (kB * temp))
        print(f"mu - E_b = {offset * 1e3:.0f} meV, {temp:.0f} K: {value:.3f}")
print("FILM EXAMPLE, rough inputs")
print(f"temperature {T:.0f} K, k_B T {kT_eV * 1e3:.2f} meV")
print(f"thickness {thickness_nm:.0f} nm, mass {mass_ratio} m_e")
print(f"gap {gap_eV} eV, relative permittivity {eps_r}")
print(f"mobility {mobility_cm2:.0f} cm2/Vs, hole mass {hole_mass_ratio} m_e")
print(f"lattice conductivity {kappa_lattice} W/mK")
print(f"metal band depth {metal_depth_eV} eV, metal mass 1 m_e")
print(f"m k_B T/(2 pi hbar^2): {mode_density * 1e-4:.3e} cm^-2")
print(f"conductance: {G * 1e-4:.3e} S/cm2")
print(f"contact resistivity: {1e4 / G:.3e} ohm cm2")
print(f"thermovoltage magnitude: {seebeck * kB / e * 1e6:.1f} uV/K")
print(f"(k_B/e)^2: {(kB / e)**2:.4e} V2/K2")
print(f"Lorenz number: {ell0 * (kB / e)**2:.3e} V2/K2")
print(f"Sommerfeld Lorenz: {SOMMERFELD * (kB / e)**2:.3e} V2/K2")
print(f"electronic heat conductance: {K_el * 1e-4:.2f} W/(cm2 K)")
print(f"same from Sommerfeld value: {K_wf * 1e-4:.2f} W/(cm2 K)")
print(f"overestimate: {100 * (K_wf / K_el - 1):.1f} percent")
print("NEGLECTED EFFECTS, Lorenz number with each one alone")
for width_nm, i in quantum.items():
    print(f"quantum film {width_nm:.0f} nm: {lorenz(i):.3f}, "
          f"G/G_ideal {i[0] / ideal[0]:.3f}")
print(f"tunnelling share of G, 30 nm: {100 * tunnel_share:.2f} percent")
print(f"nonparabolic band: {ell_nonparabolic:.3f}")
print(f"electron density, bulk formula: {density * 1e-6:.2e} cm^-3")
print(f"space-charge rise at that uniform density: {rise_eV * 1e3:.1f} meV")
print(f"with that rise: {ell_charge:.3f}")
print(f"image lowering at mid-film: {image_eV * 1e3:.1f} meV")
print(f"mean free path, nondegenerate relation: {free_path * 1e9:.0f} nm")
print(f"elastic scattering, path x times that value: {ell_scatter:.3f}")
print(f"holes: shift {ell_holes - ell0:.1e}")
print(f"temperature difference 30 K: {ell_30K:.4f}")
print(f"lattice heat conductance, no face resistance: {K_lattice * 1e-4:.2e} W/(cm2 K)")
print(f"lattice/electronic ratio: {K_lattice / K_el:.0f}")
print("all assertions hold")
```

It prints:

```
REDUCED RESULTS, Lorenz numbers in (k_B/e)^2
barrier top at Fermi level: 2.1721
Sommerfeld value: 3.2899
moments I0, I1, I2: 0.6931 1.6449 5.4093
I1/I0 (thermovoltage, k_B/e): 2.3731
zero-voltage ratio I2/I0: 7.8039
reservoir currents, 3 K difference: 2.1722
k-space, isotropic and tilted: 2.172 2.172
constant transport function: 3.2899
one channel opening at mu: 1.3681
symmetric |x| transport function: 7.8039
eta = -4: 2.0045
eta = -2: 2.0317
eta =  0: 2.1721
eta =  2: 2.4996
eta =  4: 2.8205
eta =  8: 3.1253
mu - E_b = -20 meV, 300 K: 2.095
mu - E_b = -20 meV, 30 K: 2.000
mu - E_b = 20 meV, 300 K: 2.283
mu - E_b = 20 meV, 30 K: 3.115
FILM EXAMPLE, rough inputs
temperature 300 K, k_B T 25.85 meV
thickness 30 nm, mass 0.03 m_e
gap 0.5 eV, relative permittivity 14.5
mobility 10000 cm2/Vs, hole mass 0.4 m_e
lattice conductivity 5.0 W/mK
metal band depth 7.0 eV, metal mass 1 m_e
m k_B T/(2 pi hbar^2): 1.620e+11 cm^-2
conductance: 8.700e+06 S/cm2
contact resistivity: 1.149e-07 ohm cm2
thermovoltage magnitude: 204.5 uV/K
(k_B/e)^2: 7.4258e-09 V2/K2
Lorenz number: 1.613e-08 V2/K2
Sommerfeld Lorenz: 2.443e-08 V2/K2
electronic heat conductance: 42.10 W/(cm2 K)
same from Sommerfeld value: 63.76 W/(cm2 K)
overestimate: 51.5 percent
NEGLECTED EFFECTS, Lorenz number with each one alone
quantum film 20 nm: 2.319, G/G_ideal 0.573
quantum film 30 nm: 2.363, G/G_ideal 0.575
quantum film 40 nm: 2.361, G/G_ideal 0.575
tunnelling share of G, 30 nm: 0.69 percent
nonparabolic band: 2.345
electron density, bulk formula: 9.98e+16 cm^-3
space-charge rise at that uniform density: 14.0 meV
with that rise: 2.114
image lowering at mid-film: 2.3 meV
mean free path, nondegenerate relation: 166 nm
elastic scattering, path x times that value: 2.179
holes: shift 4.3e-05
temperature difference 30 K: 2.1754
lattice heat conductance, no face resistance: 1.67e+04 W/(cm2 K)
lattice/electronic ratio: 396
all assertions hold
```
